# Pauling Strengths of sp3, spd and Octahedral d2sp3 Hybrids: a numerical check

```python
"""Pauling strengths of hybrids from angular functions with mean square 1.

Result under test: the largest value of a normalised hybrid along an axis is
2 for s+p and 3 for s+p+d.  Six orthonormal hybrids along +-x, +-y, +-z made
from s, p, d_z2, d_x2-y2 have the largest mean strength
1/sqrt(6) + sqrt(3/2) + sqrt(5/3), reached by the equivalent octahedral set.
Symbols: n = unit vector of the axis, F = strength = hybrid value at n,
a, b, c = s, p, d coefficients of an octahedral hybrid,
G[i, j] = value of octahedral hybrid j on axis i.
All strengths are dimensionless (the s function equals 1 everywhere).
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.special import eval_legendre

rng = np.random.default_rng(7)


def angular_functions(r):
    """Order: s, px, py, pz, dz2, dx2-y2, dxy, dxz, dyz."""
    x, y, z = np.moveaxis(np.asarray(r, float), -1, 0)
    q3, q5, q15 = np.sqrt([3.0, 5.0, 15.0])
    return np.stack([np.ones_like(x), q3 * x, q3 * y, q3 * z,
                     q5 * (3 * z**2 - 1) / 2, q15 * (x**2 - y**2) / 2,
                     q15 * x * y, q15 * x * z, q15 * y * z], axis=-1)


def random_axis():
    v = rng.normal(size=3)
    return v / np.linalg.norm(v)


# Sphere quadrature, exact for the polynomial products used here
u, wu = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
U, PHI = np.meshgrid(u, phi, indexing="ij")
S = np.sqrt(1 - U**2)
points = np.stack([S * np.cos(PHI), S * np.sin(PHI), U], axis=-1).reshape(-1, 3)
weights = np.repeat(wu / 2, 24) / 24
basis = angular_functions(points)


def mean(values):
    return np.sum(weights * values)


# The nine functions are orthonormal with respect to the sphere average
gram = basis.T @ (weights[:, None] * basis)
assert np.allclose(gram, np.eye(9), atol=1e-12)

# Addition theorem for each shell on random pairs of directions
shells = [slice(0, 1), slice(1, 4), slice(4, 9)]
for _ in range(5):
    n1, n2 = random_axis(), random_axis()
    f1, f2 = angular_functions(n1), angular_functions(n2)
    for l, shell in enumerate(shells):
        expected = (2 * l + 1) * eval_legendre(l, n1 @ n2)
        assert abs(f1[shell] @ f2[shell] - expected) < 1e-12


# Largest value of one normalised hybrid along an axis: the squared value is
# a quadratic form in the coefficients, so its top eigenvector is the optimum
def best_single(n, count):
    values = angular_functions(n)[:count]
    squares, vectors = np.linalg.eigh(np.outer(values, values))
    return np.sqrt(squares[-1]), vectors[:, -1]


for _ in range(3):
    axis = random_axis()
    F_sp, k_sp = best_single(axis, 4)
    F_spd, k_spd = best_single(axis, 9)
    assert abs(F_sp - 2) < 1e-10 and abs(F_spd - 3) < 1e-10
    assert abs(k_sp[0]**2 - 1 / 4) < 1e-10
    w_spd = [np.sum(k_spd[s]**2) for s in shells]
    assert np.allclose(w_spd, [1 / 9, 3 / 9, 5 / 9], rtol=0, atol=1e-10)
z_axis = np.array([0.0, 0.0, 1.0])
F_six_alone, _ = best_single(z_axis, 6)
assert abs(F_six_alone - 3) < 1e-10


# Overlap of two best hybrids whose axes enclose an angle, by quadrature
def best_overlap(theta, count):
    k1 = angular_functions(z_axis)[:count]
    k2 = angular_functions([np.sin(theta), 0.0, np.cos(theta)])[:count]
    h1 = basis[:, :count] @ k1 / np.linalg.norm(k1)
    h2 = basis[:, :count] @ k2 / np.linalg.norm(k2)
    return mean(h1 * h2)


angle_sp = np.degrees(brentq(best_overlap, 1.0, 3.0, args=(4,)))
angle_spd1 = np.degrees(brentq(best_overlap, 0.8, 1.6, args=(9,)))
angle_spd2 = np.degrees(brentq(best_overlap, 1.8, 3.0, args=(9,)))
assert abs(angle_sp - np.degrees(np.arccos(-1 / 3))) < 1e-8
assert abs(angle_spd1 - np.degrees(np.arccos((-1 + 6**0.5) / 5))) < 1e-8
assert abs(angle_spd2 - np.degrees(np.arccos((-1 - 6**0.5) / 5))) < 1e-8
ov90, ov180 = best_overlap(np.pi / 2, 9), best_overlap(np.pi, 9)
assert abs(ov90 + 1 / 6) < 1e-12 and abs(ov180 - 1 / 3) < 1e-12


# Octahedral weights from orthonormality and equivalence of the six hybrids,
# with overlaps taken by quadrature
def axial(l, n):
    return np.sqrt(2 * l + 1) * eval_legendre(l, points @ n)


x_axis = np.array([1.0, 0.0, 0.0])
conditions = np.array([[mean(axial(l, z_axis) * axial(l, n)) for l in range(3)]
                       for n in (z_axis, x_axis, -z_axis)])
w_oct = np.linalg.solve(conditions, [1.0, 0.0, 0.0])
assert np.allclose(w_oct, [1 / 6, 1 / 2, 1 / 3], atol=1e-12)
a, b, c = np.sqrt(w_oct)
parts = np.array([a, np.sqrt(3) * b, np.sqrt(5) * c])
F_oct = parts.sum()

# The explicit set of six hybrids: orthonormality and values on the axes
axes = np.vstack([np.eye(3), -np.eye(3)])
M = angular_functions(axes)[:, :6]
scale = np.array([a] + [b / np.sqrt(3)] * 3 + [c / np.sqrt(5)] * 2)
C_oct = M * scale
hybrids = basis[:, :6] @ C_oct.T
assert np.allclose(hybrids.T @ (weights[:, None] * hybrids), np.eye(6),
                   atol=1e-12)
G = M @ C_oct.T
eig = np.linalg.eigvalsh(G)
assert np.allclose(G, G.T, atol=1e-12)
assert np.allclose(np.diag(G), F_oct, atol=1e-12)
assert np.allclose(eig, [6**0.5] * 4 + [15**0.5] * 2, atol=1e-12)
many = rng.normal(size=(20000, 3))
many /= np.linalg.norm(many, axis=1)[:, None]
largest_off_axis = np.abs(angular_functions(many)[:, :6] @ C_oct[2]).max()
assert largest_off_axis <= F_oct + 1e-12

# Independent search over all orthonormal sets of six hybrids made from these
# six functions, with the strengths taken on the fixed octahedral axes
upper = np.triu_indices(6, 1)


def rotated(params, start):
    A = np.zeros((6, 6))
    A[upper] = params
    return start @ expm(A - A.T)


def negative_mean_strength(params, start):
    return -np.sum(rotated(params, start) * M) / 6


best_mean, C_best = -np.inf, None
for trial in range(8):
    current = np.linalg.qr(rng.normal(size=(6, 6)))[0]
    wanted_sign = 1 if trial % 2 == 0 else -1
    if np.linalg.det(current) * wanted_sign < 0:
        current[0] *= -1
    for _ in range(3):  # restart with rotations measured from the last result
        res = minimize(negative_mean_strength, np.zeros(15), args=(current,),
                       method="BFGS")
        current = rotated(res.x, current)
    if -res.fun > best_mean:
        best_mean, C_best = -res.fun, current
F_formula = 1 / np.sqrt(6) + np.sqrt(3 / 2) + np.sqrt(5 / 3)
assert abs(best_mean - F_formula) < 1e-7
assert abs(F_oct - F_formula) < 1e-12
assert np.allclose(C_best, C_oct, atol=1e-3)  # finite-difference gradients
assert round(F_oct, 3) == 2.924

# Strength of sp mixtures with a given s weight
print("Strengths are dimensionless (s function = 1)")
peak = [np.linalg.norm(angular_functions(z_axis)[s]) for s in shells]
print(f"value of s, p_z, d_z2 on the z axis: {peak[0]:.4f} {peak[1]:.4f} "
      f"{peak[2]:.4f}")
for label, ws in (("1/2", 1 / 2), ("1/3", 1 / 3), ("1/4", 1 / 4)):
    F = np.sqrt(ws) * peak[0] + np.sqrt(1 - ws) * peak[1]
    assert F <= F_sp + 1e-10
    print(f"sp mixture, s weight {label}: strength {F:.4f}")
print(f"maximum by diagonalisation, s+p: {F_sp:.5f}")
print(f"maximum by diagonalisation, s+p+d: {F_spd:.5f}")
print("best spd weights s, p, d: " + " ".join(f"{w:.4f}" for w in w_spd))
print(f"single hybrid along z from the six d2sp3 functions: {F_six_alone:.5f}")
print(f"angle between orthogonal best sp hybrids: {angle_sp:.2f} degrees")
print(f"angles between orthogonal best spd hybrids: {angle_spd1:.2f} and "
      f"{angle_spd2:.2f} degrees")
print(f"overlap of best spd hybrids at 90 degrees: {ov90:.4f}")
print(f"overlap of best spd hybrids at 180 degrees: {ov180:.4f}")
print("octahedral weights s, p, d: " + " ".join(f"{w:.4f}" for w in w_oct))
print(f"octahedral coefficients a, b, c: {a:.5f} {b:.5f} {c:.5f}")
print("contributions of s, p, d to F: " + " ".join(f"{p:.5f}" for p in parts))
print(f"octahedral strength F: {F_oct:.5f}")
print(f"octahedral strength F, three decimals: {F_oct:.3f}")
print(f"octahedral hybrid value at 90 degrees: {G[0, 1]:.5f}")
print(f"octahedral hybrid value at 180 degrees: {G[0, 3]:.5f}")
print("eigenvalues of G: " + " ".join(f"{e:.5f}" for e in eig))
print(f"best mean strength on the octahedral axes, by search: {best_mean:.5f}")
print(f"loss relative to the best spd hybrid: {100 * (1 - F_oct / 3):.2f} percent")
print("success")
```

Output:

```
Strengths are dimensionless (s function = 1)
value of s, p_z, d_z2 on the z axis: 1.0000 1.7321 2.2361
sp mixture, s weight 1/2: strength 1.9319
sp mixture, s weight 1/3: strength 1.9916
sp mixture, s weight 1/4: strength 2.0000
maximum by diagonalisation, s+p: 2.00000
maximum by diagonalisation, s+p+d: 3.00000
best spd weights s, p, d: 0.1111 0.3333 0.5556
single hybrid along z from the six d2sp3 functions: 3.00000
angle between orthogonal best sp hybrids: 109.47 degrees
angles between orthogonal best spd hybrids: 73.15 and 133.62 degrees
overlap of best spd hybrids at 90 degrees: -0.1667
overlap of best spd hybrids at 180 degrees: 0.3333
octahedral weights s, p, d: 0.1667 0.5000 0.3333
octahedral coefficients a, b, c: 0.40825 0.70711 0.57735
contributions of s, p, d to F: 0.40825 1.22474 1.29099
octahedral strength F: 2.92399
octahedral strength F, three decimals: 2.924
octahedral hybrid value at 90 degrees: -0.23725
octahedral hybrid value at 180 degrees: 0.47450
eigenvalues of G: 2.44949 2.44949 2.44949 2.44949 3.87298 3.87298
best mean strength on the octahedral axes, by search: 2.92399
loss relative to the best spd hybrid: 2.53 percent
success
```
